# Velocity saturation from a single energy shell

Carriers in a strong uniform field $F$ heat up, yet their drift velocity can stop growing. A model with two unknowns, one energy and one velocity, shows this in closed form. The numbers are for holes in diamond from 300 to 600 K.

## The model

The premises are:

- One isotropic parabolic band of mass $m$, carriers of charge $q=e$, and hole energy $E$ measured from the band edge into the band.
- One optical phonon energy $\hbar\omega_0$, with lattice occupation $N=1/(e^{\hbar\omega_0/k_BT}-1)$.
- Non-polar optical scattering with a constant matrix element. Final directions are random, and each rate follows the final density of states.
- All carriers share one energy $E=x\,\hbar\omega_0$. Collisions enter through the mean energy and mean momentum they remove.

With a coupling rate $A$, a carrier emits phonons at the rate $A(N+1)\sqrt{x-1}$ for $x>1$ and absorbs them at the rate $AN\sqrt{x+1}$. Define

$$S=(N+1)\sqrt{x-1}+N\sqrt{x+1},\qquad D=(N+1)\sqrt{x-1}-N\sqrt{x+1}.$$

**Predict:** which combination controls momentum loss, and which controls energy loss?

Every collision randomises direction, so emission and absorption both destroy momentum: use $S$. Emission removes energy while absorption returns it: use $D$. The steady state obeys

$$qF=mvAS,\qquad qFv=\hbar\omega_0AD.$$

For $x\le1$ there is no emission, so $D<0$ and the energy equation has no solution with $v>0$. Hence $x>1$.

## Solve it

Measure velocity and field in natural units:

$$u=\frac{v}{v_0},\quad v_0=\sqrt{\frac{\hbar\omega_0}{m}},\qquad \varphi=\frac{qF}{A\sqrt{m\hbar\omega_0}}.$$

The balances become $\varphi=uS$ and $\varphi u=D$.

**Predict:** what happens to the square roots if you multiply the two equations and cancel $u$?

They disappear, because $DS$ is a difference of squares:

$$\varphi^2=DS=(2N+1)x-N^2-(N+1)^2.$$

The energy and velocity follow explicitly for every field:

$$x=\frac{\varphi^2+N^2+(N+1)^2}{2N+1},\qquad v=v_0\,\frac{\varphi}{S(x)}.$$

**Predict:** does $v$ grow without limit as $\varphi$ grows?

Divide the balances instead of multiplying them:

$$u^2=\frac DS=\frac{(N+1)r-N}{(N+1)r+N},\qquad r=\sqrt{\frac{x-1}{x+1}}.$$

For $N>0$ this ratio increases with $r$, and $r$ increases with field towards 1. The velocity therefore rises towards a ceiling, where $u^2=1/(2N+1)$. Since $2N+1=\coth(\hbar\omega_0/2k_BT)$,

$$\boxed{v_s=\sqrt{\frac{\hbar\omega_0}{m}\tanh\frac{\hbar\omega_0}{2k_BT}}}$$

The coupling rate $A$ has dropped out. It sets the field scale on which the ceiling is approached, but not the ceiling itself.

**Pause:** what if $N=0$?

Then $x=1+\varphi^2$ and $S=\varphi$, so $v=v_0$ at every nonzero field. In this model the gradual rise from zero velocity comes from phonon absorption.

## Put in numbers

The compiled TO frequency of diamond, 1332 cm⁻¹ (arXiv:cond-mat/0412643, temperature not stated), gives $\hbar\omega_0=$ 165 meV. The model uses this value at all temperatures. It also uses an assumed mass $m=$ 0.7 $m_e$ and an assumed coupling rate $A=$ 2 × 10¹³ s⁻¹. The velocities below are therefore the model's.

At 600 K the occupation is $N=$ 0.0428, and the closed solution gives:

| $F$ (V/m) | $\varphi$ | $E/\hbar\omega_0$ | $v$ (m/s) |
|---|---|---|---|
| 10⁶ | 0.0617 | 1.01 | 8.55 × 10⁴ |
| 5 × 10⁶ | 0.308 | 1.09 | 1.67 × 10⁵ |
| 3 × 10⁷ | 1.85 | 4.16 | 1.93 × 10⁵ |

The ceiling is 1.96 × 10⁵ m/s. At the highest field listed, $v$ lies 1.14 percent below it.

## Compare with a spread of energies

Now replace the single shell by a Maxwellian at carrier temperature $T_e$. Let $\theta=k_BT_e/\hbar\omega_0\gg1$ and $T_e\gg T$. To leading order, $S\to(2N+1)\sqrt{x}$ and $D\to\sqrt{x}$. The averages needed are

$$\langle\sqrt{x}\rangle=2\sqrt{\frac{\theta}{\pi}},\qquad \langle x\rangle=\frac{3\theta}{2},\qquad \langle x^{3/2}\rangle=\frac{4\theta^{3/2}}{\sqrt\pi}.$$

In both cases below, energy balance reads $\varphi u=\langle\sqrt{x}\rangle$. What differs is how the drift is shared among fast and slow carriers.

**Displaced Maxwellian.** For $mv^2\ll k_BT_e$ the distribution is $f=f_M(1+mvv_z/k_BT_e)$, with $z$ along the field. The angular average of $mv_z^2$ is $2E/3$, so momentum balance gives

$$\varphi=u(2N+1)\frac{\langle x^{3/2}\rangle}{\langle x\rangle}.$$

**Predict:** will $T_e$ survive when you combine this with energy balance?

It cancels:

$$u^2=\frac{c}{2N+1},\qquad c=\frac{\langle\sqrt{x}\rangle\langle x\rangle}{\langle x^{3/2}\rangle}=\frac34.$$

**Diffusion approximation.** Keep the isotropic part Maxwellian, but let the field and collisions balance separately at each energy. The drifting part is then

$$f_1=\frac{qFv_z}{k_BT_e\,A(2N+1)\sqrt{x}}\,f_M.$$

Averaging $v_z$ over it gives $u=\varphi\langle\sqrt{x}\rangle/[(2N+1)\langle x\rangle]$. With energy balance,

$$u^2=\frac{c}{2N+1},\qquad c=\frac{\langle\sqrt{x}\rangle^2}{\langle x\rangle}=\frac{8}{3\pi}.$$

The general statement is therefore

$$v_s=\sqrt{c\,\frac{\hbar\omega_0}{m}\tanh\frac{\hbar\omega_0}{2k_BT}}.$$

**Predict:** what does each ratio for $c$ become if every carrier has the same $x$?

Both become 1, which is the shell result. The small model thus has the same dependence on phonon energy, mass and lattice temperature. The energy spread and the shape of the drifting part change the prefactor.

With the same phonon energy and assumed mass, the saturation velocities in m/s are:

| $T$ (K) | shell, $c=1$ | displaced Maxwellian, $c=3/4$ | diffusion, $c=8/(3\pi)$ |
|---|---|---|---|
| 300 | 2.03 × 10⁵ | 1.76 × 10⁵ | 1.87 × 10⁵ |
| 450 | 2.01 × 10⁵ | 1.74 × 10⁵ | 1.85 × 10⁵ |
| 600 | 1.96 × 10⁵ | 1.69 × 10⁵ | 1.80 × 10⁵ |

**Last prediction:** does the fractional fall from 300 to 600 K depend on the column?

No. The factor $\sqrt c$ cancels, and each column falls by 3.86 percent. A warmer lattice raises $2N+1$, which strengthens momentum loss, while the leading energy loss $\hbar\omega_0A\sqrt{x}$ at a given carrier energy does not contain $N$.